**Helium 1s2s: a lower triplet with larger electron repulsion**

The program computes the 1s2s triplet and singlet of helium with explicitly correlated exponentials, where `T`, `Vne` and `Vee` are the mean kinetic energy, nuclear attraction and electron repulsion, and `r12` is the electron separation. It asserts that the matrix elements agree with direct quadrature, that the non-interacting limit is recovered, that the helium energies and repulsions are stable when the basis grows, and that the virial relation holds. The output shows a repulsion of 0.268 hartree in the triplet and 0.250 hartree in the singlet, although the triplet is lower by 0.80 eV. The nuclear attraction is stronger in the triplet by 2.10 eV, which outweighs the rise in kinetic energy and repulsion. A frozen-core comparison asserts that changing only the relative sign of the two exchanged product terms in the spatial function, from minus to plus, moves the repulsion from J − K to J + K, where J and K are the Coulomb and exchange integrals. It also asserts that the readjusted singlet is more extended and has less repulsion than the triplet. For Li+ the program asserts that the repulsion difference has the opposite sign while the triplet stays lower.

## Check in Python

```python
"""Helium 1s2s: the triplet lies below the singlet although its mean
electron repulsion <1/r12> is LARGER; stronger nuclear attraction pays for it.
Model: H = T + V_ne + V_ee, non-relativistic, fixed point nucleus of charge Z.
Basis: exp(-a r1 - b r2 - c r12), symmetrised (singlet) or antisymmetrised
(triplet). r1, r2: electron-nucleus distances; r12: electron-electron distance.
Internal units are atomic units; output is in eV and angstrom.
The frozen-core part keeps one electron in the He+ 1s orbital and optimises
only the other orbital, phi. J and K are its Coulomb and exchange integrals.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.linalg import eigh
from scipy.stats import qmc

EV = physical_constants["Hartree energy in eV"][0]
ANG = physical_constants["Bohr radius"][0] * 1e10

# Integrals of r1^l r2^m r12^n exp(-A r1 - B r2 - C r12) over all triangles
A, B, C = sp.symbols("A B C", positive=True)
GENERATOR = 2 / ((A + B) * (A + C) * (B + C))
POWERS = [(1, 1, 1), (0, 1, 1), (1, 0, 1), (1, 1, 0), (2, 1, 0), (0, 1, 2),
          (0, 3, 0), (1, 2, 0), (1, 0, 2), (3, 0, 0), (2, 1, 1), (1, 2, 1),
          (1, 1, 2)]


def integral_function(powers):
    expression = GENERATOR
    for symbol, order in zip((A, B, C), powers):
        for _ in range(order):
            expression = -sp.diff(expression, symbol)
    return sp.lambdify((A, B, C), expression, "numpy")


INTEGRAL = {powers: integral_function(powers) for powers in POWERS}


def primitive_matrices(left, right):
    """Matrix elements between unsymmetrised exponentials (factor 8 pi^2 off)."""
    a, b, c = (left[:, i][:, None] for i in range(3))
    d, e, f = (right[:, i][None, :] for i in range(3))
    g = {p: INTEGRAL[p](a + d, b + e, c + f) for p in POWERS}
    angle1 = (g[2, 1, 0] + g[0, 1, 2] - g[0, 3, 0]) / 2
    angle2 = (g[1, 2, 0] + g[1, 0, 2] - g[3, 0, 0]) / 2
    kinetic = 0.5 * ((a * d + b * e + 2 * c * f) * g[1, 1, 1]
                     + (a * f + c * d) * angle1 + (b * f + c * e) * angle2)
    return {"norm": g[1, 1, 1], "T": kinetic,
            "inverse_r": g[0, 1, 1] + g[1, 0, 1], "Vee": g[1, 1, 0],
            "r_sum": g[2, 1, 1] + g[1, 2, 1], "r12": g[1, 1, 2]}


def symmetrised_matrices(exponents, sign):
    direct = primitive_matrices(exponents, exponents)
    swapped = primitive_matrices(exponents, exponents[:, [1, 0, 2]])
    result = {}
    for key in direct:
        matrix = direct[key] + sign * swapped[key]
        result[key] = (matrix + matrix.T) / 2
    return result


def expectations(matrices, vector, charge):
    norm = vector @ matrices["norm"] @ vector
    mean = {k: vector @ m @ vector / norm for k, m in matrices.items()}
    mean["Vne"] = -charge * mean["inverse_r"]
    mean["E"] = mean["T"] + mean["Vne"] + mean["Vee"]
    mean["r"] = mean["r_sum"] / 2
    return mean


def solve(exponents, sign, charge, root, coupling=1.0):
    m = symmetrised_matrices(exponents, sign)
    hamiltonian = m["T"] - charge * m["inverse_r"] + coupling * m["Vee"]
    scale = 1 / np.sqrt(np.diag(m["norm"]))
    values, vectors = eigh(m["norm"] * np.outer(scale, scale))
    keep = values > 1e-11
    transform = scale[:, None] * vectors[:, keep] / np.sqrt(values[keep])
    energies, states = eigh(transform.T @ hamiltonian @ transform)
    vector = transform @ states[:, root]
    return energies[root], expectations(m, vector, charge), vector


def correlated_basis(size, charge):
    u = qmc.Halton(3, scramble=False).random(size + 1)[1:]
    inner = charge * (0.6 + 0.8 * u[:, 0])
    low, high = 0.35 * (charge - 1), 1.1 * charge
    outer = low * (high / low) ** u[:, 1]
    pair = (charge - 1) * (-0.15 + 0.75 * u[:, 2])
    return np.column_stack([inner, outer, pair])


# Matrix elements against direct quadrature in r1, r2 and the angle between them
def quadrature_elements(p, q, points=60):
    x, w = np.polynomial.legendre.leggauss(points)
    x, w = (x + 1) / 2, w / 2
    radius, weight = x / (1 - x), w / (1 - x) ** 2
    r1, r2, angle = np.meshgrid(radius, radius, np.pi * x, indexing="ij")
    volume = (weight[:, None, None] * weight[None, :, None]
              * np.pi * w[None, None, :] * r1**2 * r2**2 * np.sin(angle))

    def distance(s, t, th):
        return np.sqrt((s - t) ** 2 + 4 * s * t * np.sin(th / 2) ** 2)

    def wave(k, s, t, th):
        return np.exp(-k[0] * s - k[1] * t - k[2] * distance(s, t, th))

    def gradient(k):
        h = 1e-5
        return ((wave(k, r1 + h, r2, angle) - wave(k, r1 - h, r2, angle)) / (2*h),
                (wave(k, r1, r2 + h, angle) - wave(k, r1, r2 - h, angle)) / (2*h),
                (wave(k, r1, r2, angle + h) - wave(k, r1, r2, angle - h)) / (2*h))

    gp, gq = gradient(p), gradient(q)
    slope = gp[0]*gq[0] + gp[1]*gq[1] + gp[2]*gq[2] * (1/r1**2 + 1/r2**2)
    product = wave(p, r1, r2, angle) * wave(q, r1, r2, angle) * volume
    r12 = distance(r1, r2, angle)
    return {"norm": product.sum(), "T": 0.5 * (slope * volume).sum(),
            "inverse_r": (product * (1/r1 + 1/r2)).sum(),
            "Vee": (product / r12).sum(),
            "r_sum": (product * (r1 + r2)).sum(), "r12": (product * r12).sum()}


first, second = np.array([1.8, 0.9, 0.3]), np.array([1.4, 1.1, -0.1])
formula = primitive_matrices(first[None, :], second[None, :])
numeric = quadrature_elements(first, second)
quadrature_error = max(abs(formula[k][0, 0] / numeric[k] - 1) for k in numeric)
# The electron-electron kink limits the product quadrature to about 1e-3
assert quadrature_error < 2e-3, quadrature_error

# Accurate helium states, and their change when the basis grows
Z = 2.0
basis, small_basis = correlated_basis(120, Z), correlated_basis(80, Z)
_, triplet, _ = solve(basis, -1, Z, 0)
_, singlet, _ = solve(basis, +1, Z, 1)
_, triplet_small, _ = solve(small_basis, -1, Z, 0)
_, singlet_small, _ = solve(small_basis, +1, Z, 1)
energy_change = max(abs(triplet["E"] - triplet_small["E"]),
                    abs(singlet["E"] - singlet_small["E"]))
repulsion_change = max(abs(triplet["Vee"] - triplet_small["Vee"]),
                       abs(singlet["Vee"] - singlet_small["Vee"]))
assert energy_change < 1e-4, energy_change
assert repulsion_change < 5e-4, repulsion_change

free_energy, _, _ = solve(basis, -1, Z, 0, coupling=0.0)
assert abs(free_energy + 5 * Z**2 / 8) < 1e-4, free_energy


def virial_residual(state):
    return 2 * state["T"] + state["Vne"] + state["Vee"]


for state in (triplet, singlet):
    assert abs(virial_residual(state)) < 5e-4, virial_residual(state)

KEYS = ("E", "T", "Vne", "Vee")
difference = {k: triplet[k] - singlet[k] for k in KEYS}
assert abs(triplet["Vee"] - 0.268) < 5e-4
assert abs(singlet["Vee"] - 0.250) < 5e-4
assert difference["E"] < 0 < difference["Vee"]
assert difference["T"] > 0 and difference["Vne"] < 0
assert triplet["r"] < singlet["r"] and triplet["r12"] < singlet["r12"]

# Frozen He+ core: flip only the exchanged term's sign, then let phi readjust
outer_exponents = np.geomspace(0.3, 6.0, 10)
core_basis = np.array([[Z, b, 0.0] for b in outer_exponents])
_, core_triplet, phi = solve(core_basis, -1, Z, 0)
full_core_basis = np.vstack([core_basis, [Z, Z, 0.0]])
core_part = np.sum(phi * (2 * Z / (Z + outer_exponents)) ** 3)
phi_orthogonal = np.append(phi, -core_part)
changed = expectations(symmetrised_matrices(full_core_basis, +1),
                       phi_orthogonal, Z)
_, core_singlet, _ = solve(full_core_basis, +1, Z, 1)

r = np.linspace(1e-6, 70, 140001)
inner_wave = r * np.exp(-Z * r)
outer_wave = r * (np.exp(-np.outer(r, np.append(outer_exponents, Z)))
                  @ phi_orthogonal)
inner_wave /= np.sqrt(trapezoid(inner_wave**2, r))
outer_wave /= np.sqrt(trapezoid(outer_wave**2, r))


def coulomb(density1, density2):
    inside1 = cumulative_trapezoid(density1, r, initial=0)
    inside2 = cumulative_trapezoid(density2, r, initial=0)
    return trapezoid((density1 * inside2 + density2 * inside1) / r, r)


J = coulomb(inner_wave**2, outer_wave**2)
K = coulomb(inner_wave * outer_wave, inner_wave * outer_wave)
assert K > 0
assert abs(trapezoid(inner_wave * outer_wave, r)) < 1e-5
assert abs(core_triplet["Vee"] - (J - K)) < 1e-4
assert abs(changed["Vee"] - (J + K)) < 1e-4
assert abs(changed["T"] - core_triplet["T"]) < 1e-5
assert abs(changed["Vne"] - core_triplet["Vne"]) < 1e-5
assert abs(virial_residual(changed)) > 0.01
assert core_singlet["Vee"] < core_triplet["Vee"] < changed["Vee"]
assert core_singlet["r"] > core_triplet["r"]
assert core_triplet["E"] > triplet["E"] and core_singlet["E"] > singlet["E"]

# The same pair of states in Li+: the repulsion difference changes sign
ion_charge = 3.0
ion_basis = correlated_basis(120, ion_charge)
_, ion_triplet, _ = solve(ion_basis, -1, ion_charge, 0)
_, ion_singlet, _ = solve(ion_basis, +1, ion_charge, 1)
ion_difference = {k: ion_triplet[k] - ion_singlet[k] for k in KEYS}
for state in (ion_triplet, ion_singlet):
    assert abs(virial_residual(state)) < 2e-3, virial_residual(state)
assert ion_difference["E"] < 0 and ion_difference["Vee"] < 0
assert ion_difference["Vne"] < 0

NAMES = {"E": "total energy", "T": "kinetic energy",
         "Vne": "nuclear attraction", "Vee": "electron repulsion"}
print(f"He nuclear charge Z = {Z:.0f}; correlated functions: {len(basis)}")
for label, state in (("He triplet", triplet), ("He singlet", singlet)):
    for key in KEYS:
        print(f"{label} {NAMES[key]}: {state[key] * EV:.2f} eV")
    print(f"{label} <1/r12>: {state['Vee']:.3f} hartree")
    print(f"{label} mean electron-nucleus distance: {state['r']*ANG:.3f} angstrom")
    print(f"{label} mean r12: {state['r12'] * ANG:.3f} angstrom")
    print(f"{label} virial residual 2T+V: {virial_residual(state)*EV:.4f} eV")
for key in KEYS:
    print(f"He triplet-singlet {NAMES[key]}: {difference[key] * EV:+.2f} eV")
print(f"Energy change, 80 to 120 functions: {energy_change * EV:.5f} eV")
print(f"Repulsion change, 80 to 120 functions: {repulsion_change*EV:.5f} eV")
print(f"Largest relative quadrature deviation: {quadrature_error:.1e}")
print(f"Frozen core J: {J * EV:.2f} eV; K: {K * EV:.3f} eV")
for label, state in (("triplet", core_triplet), ("sign changed", changed),
                     ("readjusted singlet", core_singlet)):
    print(f"Frozen core, {label}: E {state['E']*EV:.2f}, T {state['T']*EV:.2f}, "
          f"Vne {state['Vne']*EV:.2f}, Vee {state['Vee']*EV:.2f} eV")
    print(f"Frozen core, {label}: mean distance {state['r']*ANG:.3f} angstrom")
print(f"Sign-changed virial residual: {virial_residual(changed) * EV:.2f} eV")
print(f"Li+ triplet repulsion: {ion_triplet['Vee'] * EV:.2f} eV")
print(f"Li+ singlet repulsion: {ion_singlet['Vee'] * EV:.2f} eV")
for key in KEYS:
    print(f"Li+ triplet-singlet {NAMES[key]}: {ion_difference[key]*EV:+.2f} eV")
print("every check passed")
```

Printed output:

```
He nuclear charge Z = 2; correlated functions: 120
He triplet total energy: -59.19 eV
He triplet kinetic energy: 59.19 eV
He triplet nuclear attraction: -125.68 eV
He triplet electron repulsion: 7.30 eV
He triplet <1/r12>: 0.268 hartree
He triplet mean electron-nucleus distance: 1.350 angstrom
He triplet mean r12: 2.354 angstrom
He triplet virial residual 2T+V: -0.0000 eV
He singlet total energy: -58.39 eV
He singlet kinetic energy: 58.39 eV
He singlet nuclear attraction: -123.58 eV
He singlet electron repulsion: 6.79 eV
He singlet <1/r12>: 0.250 hartree
He singlet mean electron-nucleus distance: 1.573 angstrom
He singlet mean r12: 2.789 angstrom
He singlet virial residual 2T+V: -0.0000 eV
He triplet-singlet total energy: -0.80 eV
He triplet-singlet kinetic energy: +0.80 eV
He triplet-singlet nuclear attraction: -2.10 eV
He triplet-singlet electron repulsion: +0.50 eV
Energy change, 80 to 120 functions: 0.00001 eV
Repulsion change, 80 to 120 functions: 0.00007 eV
Largest relative quadrature deviation: 6.7e-04
Frozen core J: 7.70 eV; K: 0.382 eV
Frozen core, triplet: E -59.16, T 59.01, Vne -125.49, Vee 7.32 eV
Frozen core, triplet: mean distance 1.355 angstrom
Frozen core, sign changed: E -58.40, T 59.01, Vne -125.49, Vee 8.08 eV
Frozen core, sign changed: mean distance 1.355 angstrom
Frozen core, readjusted singlet: E -58.33, T 58.68, Vne -123.79, Vee 6.78 eV
Frozen core, readjusted singlet: mean distance 1.597 angstrom
Sign-changed virial residual: 0.61 eV
Li+ triplet repulsion: 12.57 eV
Li+ singlet repulsion: 12.96 eV
Li+ triplet-singlet total energy: -1.90 eV
Li+ triplet-singlet kinetic energy: +1.90 eV
Li+ triplet-singlet nuclear attraction: -3.42 eV
Li+ triplet-singlet electron repulsion: -0.38 eV
every check passed
```
